# How a liquid–vapour tension responds: comments on the Modica–Mortola limit

**The question.** In a van der Waals fluid, multiply one quantity by $k$ = 1.05: the gradient coefficient, the profile width, the temperature, the attraction or the excluded volume. Does the interface energy rise or fall, and by how much?

**What converges.** Let $\Omega$ be a bounded Lipschitz domain and let $u$ take values in $[u_v,u_l]$. The smooth potential $W$ has $W=W'=0$ and $W''>0$ at these two wells and is positive between them. Define

$$F_\varepsilon[u]=\int_\Omega\left(\frac{\varepsilon}{2}|\nabla u|^2+\frac{W(u)}{\varepsilon}\right)dx,\qquad \sigma=\int_{u_v}^{u_l}\sqrt{2W}\,du .$$

Set $F_0[u]=\sigma\,\mathrm{Per}(E)$ if $u=u_l$ on a set $E$ and $u=u_v$ elsewhere, and $F_0=\infty$ otherwise. The perimeter $\mathrm{Per}(E)$ is the interface area inside $\Omega$. As $\varepsilon\to0$, $F_\varepsilon$ Γ-converges to $F_0$: every sequence $u_\varepsilon\to u$ in $L^1$ obeys $\liminf F_\varepsilon[u_\varepsilon]\ge F_0[u]$, and some sequence attains $F_0[u]$.

**Why no sequence does better.** If $\int W(u)\,dx>0$, the potential term diverges. Otherwise $u$ is two-valued, and Young's inequality followed by the coarea formula gives

$$F_\varepsilon[u_\varepsilon]\ge\int_\Omega\sqrt{2W(u_\varepsilon)}\,|\nabla u_\varepsilon|\,dx=\int_{u_v}^{u_l}\sqrt{2W(s)}\;\mathrm{Per}(\{u_\varepsilon>s\})\,ds .$$

For $s$ between the wells, the sets $\{u_\varepsilon>s\}$ converge to $E$ in measure. Fatou's lemma and lower semicontinuity of the perimeter yield the bound $\sigma\,\mathrm{Per}(E)$.

**Which sequence attains it.** Young's inequality becomes an equality for the profile $q(z)$ with $q'=\sqrt{2W(q)}$, whose gradient and potential terms each contribute $\sigma/2$. For a smooth interface transverse to the walls, take $u_\varepsilon=q(d/\varepsilon)$, with signed distance $d$ positive in $E$. If $A(d)$ is the area of a level surface of $d$,

$$F_\varepsilon=\int q'(z)^2A(\varepsilon z)\,dz\;\to\;\sigma A(0).$$

Approximation by smooth sets and a diagonal sequence cover the other sets of finite perimeter.

**Where the wells come from.** At molar density $n$ the pressure is $RTn/(1-bn)-an^2$. The critical values are $n_c=1/(3b)$, $p_c=a/(27b^2)$ and $T_c=8a/(27Rb)$. With $u=n/n_c$ and $t=T/T_c<1$, the free-energy density in units of $p_c$ is, up to terms linear in $u$,

$$f=\frac{8t}{3}\,u\ln\frac{u}{3-u}-3u^2 .$$

The wells share the values $\mu=f'$ and $p=uf'-f$. Subtracting this common tangent gives $W=f-\mu u+p$.

**Where ε comes from.** Take the excess grand potential to be $\int[\tfrac12\kappa|\nabla n|^2+p_cW]\,dV$ with constant $\kappa$. Measuring lengths in units of the container size $L$ turns it into $p_c\ell L^2F_\varepsilon$, where $\ell=n_c\sqrt{\kappa/p_c}$ and $\varepsilon=\ell/L$. In the limit $\ell/L\to0$ the tension is therefore

$$\gamma=p_c\ell\,\sigma=\frac{\sqrt{\kappa a}}{9\sqrt3\,b^2}\,\sigma(t),\qquad t=\frac{27RbT}{8a}.$$

In each change below, the other members of $(\kappa,T,a,b)$ stay fixed and the phases remain at coexistence.

**Larger gradient coefficient: up.** $W$ is unchanged, so the tension and the length $\ell$ both grow by $\sqrt k$.

**Stretched profile: up, at second order.** The trial profile $q(z/k)$ divides the gradient half by $k$ and multiplies the potential half by $k$. Its energy exceeds $\gamma$ by the factor $(k+1/k)/2=1+(k-1)^2/(2k)$.

**Higher temperature: down.** The motion of the wells adds no boundary term, because $\sqrt{2W}$ vanishes there:

$$\frac{d\sigma}{dt}=\int_{u_v}^{u_l}\frac{\partial_tW}{\sqrt{2W}}\,du .$$

Differentiating $W=0$ along either well, where $W'=0$, shows that $\partial_tW$ vanishes at both ends. It is strictly convex, since $\partial_u^2\partial_tW=24/[u(3-u)^2]$. Hence it is negative between the wells, and $d\sigma/dt<0$.

For the size, put $\eta=u-1$ and $\tau=1-t$. To leading order near the critical point, $f''=-6\tau+\tfrac92\eta^2$, so

$$W\simeq\tfrac38(\eta^2-4\tau)^2,\qquad \sigma\simeq\frac{16}{\sqrt3}\,\tau^{3/2}.$$

This power law supplies the estimate $S(t')=[(1-t')/(1-t)]^{3/2}$ for $\sigma(t')/\sigma(t)$.

**Stronger attraction: up.** The prefactor grows by $\sqrt k$ and $t$ falls to $t/k$. Both effects raise $\gamma$.

**Larger excluded volume: down.** The prefactor is divided by $k^2$ and $t$ rises to $kt$. Both effects lower $\gamma$, so the drop exceeds that from heating.

**The calculation.** A model fluid stands in for the process gas N₂, with assumed parameters $a$ = 0.14 Pa m⁶/mol², $b$ = 40 cm³/mol and $\kappa$ = 5 × 10⁻²⁰ J m⁵/mol². All results are the model's. It has $T_c$ = 125 K and $\ell$ = 1.04 nm. At $T$ = 100 K, or $t$ = 0.802, the wells lie at 0.242 and 1.93. Quadrature gives $\sigma$ = 0.788 and $\gamma$ = 2.64 mN/m. For the last three rows, the common tangent and the integral are recomputed with the full $W$.

| Multiplied by $k$ | Predicted factor | Predicted change (%) | Energy per area (mN/m) | Computed change (%) |
|---|---|---|---|---|
| $\kappa$ | $\sqrt k$ | +2.47 | 2.709 | +2.47 |
| Profile width | $(k+1/k)/2$ | +0.12 | 2.647 | +0.12 |
| $T$ | $S(kt)$ | -28.7 | 1.897 | -28.2 |
| $a$ | $\sqrt k\,S(t/k)$ | +33.5 | 3.504 | +32.5 |
| $b$ | $S(kt)/k^2$ | -35.4 | 1.721 | -34.9 |

All five signs follow the reasoning, and the three power-law estimates lie within two percentage points of the computed changes. Although $a$ and $\kappa$ enter the prefactor alike, $a$ also shifts $t$, and its effect here is more than ten times as large.